# Density–length threshold for space-charge instability at negative differential mobility: a numerical check

```python
"""
Space-charge growth in a layer with negative differential mobility.

Results under test:
  one e-fold per transit:  n0*L = eps*v/(q*mu)
  fixed-voltage boundary:  n0*L = -a1*eps*v/(q*mu),
where a1 is the largest real part of the nonzero roots of z-1+exp(-z)=0.

n0: doping density, L: length, eps: permittivity, v: drift velocity,
mu: magnitude of negative dv/dE, q: elementary charge.
E is the magnitude of the field driving electrons toward +x.
The steady field is uniform, the cathode field is fixed, and diffusion
is neglected. Lengths are in cm and fields in V/cm.
"""
import numpy as np
from scipy.constants import e as q, epsilon_0
from scipy.integrate import solve_ivp
from scipy.linalg import eig
from scipy.optimize import brentq

relative_permittivity = 9.0
v = 2.0e7
mu = 50.0
L = 1.0e-4
eps = relative_permittivity * epsilon_0 / 100.0
tau = L / v
product_one = eps * v / (q * mu)
density_one = product_one / L

# Backward differences follow the direction of electron drift.
cells = 400
h = L / cells
x = h * np.arange(1, cells + 1)
D = (np.diag(np.full(cells, 1.5))
     + np.diag(np.full(cells - 1, -2.0), -1)
     + np.diag(np.full(cells - 2, 0.5), -2)) / h
D[0, 0] = 1.0 / h
weights = np.full(cells, h)
weights[-1] = h / 2.0


def field_rate(field, density, fixed_voltage):
    """Nonlinear rate of field deviation, in V/(cm s)."""
    conduction = (q * density + eps * (D @ field)) * (v - mu * field)
    if fixed_voltage:
        current = weights @ conduction / weights.sum()
    else:
        current = q * density * v
    return (current - conduction) / eps


# Fixed current: launch a small packet and follow it for half a transit.
packet = np.exp(-0.5 * ((x - 0.25 * L) / (0.05 * L))**2)
run = solve_ivp(lambda t, f: field_rate(f, density_one, False),
                (0.0, 0.5 * tau), packet, rtol=1e-7, atol=1e-9)
assert run.success
final = run.y[:, -1]
half_growth = (weights @ final) / (weights @ packet)
shift = (weights @ (x * final)) / (weights @ final)
shift -= (weights @ (x * packet)) / (weights @ packet)
assert abs(half_growth - np.exp(0.5)) < 2e-3
assert abs(shift / L - 0.5) < 2e-3


def voltage_modes(density):
    """Growth rates times transit time for zero voltage disturbance."""
    step = 1.0e3
    trial = step * np.eye(cells)
    # The rate is quadratic in field, so this difference is exact
    # apart from rounding.
    jacobian = (field_rate(trial, density, True)
                - field_rate(-trial, density, True)) / (2.0 * step)
    values, vectors = eig(jacobian * tau)
    mean_field = np.abs(weights @ vectors) / L
    allowed = values[mean_field < 1e-8]
    return allowed[np.argsort(-allowed.real)]


def characteristic_root(k):
    """Root with imaginary part in (2 pi k, 2 pi k + pi/2)."""
    def condition(b):
        return b / np.tan(b) - 1.0 - np.log(b / np.sin(b))
    low = 2.0 * np.pi * k
    b = brentq(condition, low + 1e-6, low + np.pi / 2 - 1e-6)
    return np.log(np.sin(b) / b) + 1j * b


z1 = characteristic_root(1)
z2 = characteristic_root(2)
for z in (z1, z2):
    assert abs(z - 1.0 + np.exp(-z)) < 1e-9

modes_one = voltage_modes(density_one)
upper = modes_one[modes_one.imag > 1.0]
# Second-order grid error grows with the mode's wave number.
assert abs(upper[0] - (1.0 + z1)) < 0.03
assert abs(upper[1] - (1.0 + z2)) < 0.15
assert abs(modes_one[0].real - upper[0].real) < 1e-6
assert modes_one[0].real < 0.0

factor = -z1.real
product_voltage = factor * product_one
density_voltage = product_voltage / L
grid_factor = brentq(
    lambda r: voltage_modes(r * density_one)[0].real,
    1.5, 2.8, xtol=1e-5)
# One percent covers the second-order spatial discretization error.
assert abs(grid_factor / factor - 1.0) < 0.01
assert voltage_modes(0.9 * density_voltage)[0].real < 0.0
assert voltage_modes(1.1 * density_voltage)[0].real > 0.0

frequency = z1.imag / (2.0 * np.pi * tau)
growth_time_one = eps / (q * density_one * mu)
growth_time_voltage = eps / (q * density_voltage * mu)

print(f"Relative permittivity: {relative_permittivity:.1f}")
print(f"Drift velocity: {v:.3e} cm/s")
print(f"Negative mobility magnitude: {mu:.1f} cm^2/(V s)")
print(f"Elementary charge: {q:.6e} C")
print(f"Vacuum permittivity: {epsilon_0/100:.6e} F/cm")
print(f"Layer permittivity: {eps:.6e} F/cm")
print(f"Numerator eps*v: {eps*v:.6e} C/(V s)")
print(f"Denominator q*mu: {q*mu:.6e} C cm^2/(V s)")
print(f"One-e-fold n0*L: {product_one:.4e} cm^-2")
print(f"One-e-fold n0*L: {product_one*1e4:.4e} m^-2")
print(f"Chosen length: {L*1e4:.3f} micrometre")
print(f"One-e-fold doping: {density_one:.4e} cm^-3")
print(f"Transit time: {tau*1e12:.4f} ps")
print(f"Growth time at one-e-fold doping: {growth_time_one*1e12:.4f} ps")
print(f"Simulated half-transit growth: {half_growth:.5f} (ratio)")
print(f"Expected half-transit growth: {np.exp(0.5):.5f} (ratio)")
print(f"Simulated half-transit shift / L: {shift/L:.5f} (ratio)")
print(f"First root real part: {z1.real:.5f} (dimensionless)")
print(f"First root imaginary part: {z1.imag:.5f} (dimensionless)")
print(f"Second root real part: {z2.real:.5f} (dimensionless)")
print(f"Second root imaginary part: {z2.imag:.5f} (dimensionless)")
print(f"Fixed-voltage rate*tau at one e-fold, formula: {1+z1.real:.4f}")
print(f"Fixed-voltage rate*tau at one e-fold, grid: {upper[0].real:.4f}")
print(f"Fixed-voltage threshold factor, formula: {factor:.4f}")
print(f"Fixed-voltage threshold factor, grid: {grid_factor:.4f}")
print(f"Fixed-voltage threshold n0*L: {product_voltage:.4e} cm^-2")
print(f"Fixed-voltage threshold n0*L: {product_voltage*1e4:.4e} m^-2")
print(f"Fixed-voltage threshold doping: {density_voltage:.4e} cm^-3")
print(f"Growth time at that doping: {growth_time_voltage*1e12:.4f} ps")
print(f"Packet growth per transit there: {np.exp(factor):.4f} (ratio)")
print(f"Onset frequency: {frequency/1e9:.2f} GHz")
print("OK")
```

Output:

```
Relative permittivity: 9.0
Drift velocity: 2.000e+07 cm/s
Negative mobility magnitude: 50.0 cm^2/(V s)
Elementary charge: 1.602177e-19 C
Vacuum permittivity: 8.854188e-14 F/cm
Layer permittivity: 7.968769e-13 F/cm
Numerator eps*v: 1.593754e-05 C/(V s)
Denominator q*mu: 8.010883e-18 C cm^2/(V s)
One-e-fold n0*L: 1.9895e+12 cm^-2
One-e-fold n0*L: 1.9895e+16 m^-2
Chosen length: 1.000 micrometre
One-e-fold doping: 1.9895e+16 cm^-3
Transit time: 5.0000 ps
Growth time at one-e-fold doping: 5.0000 ps
Simulated half-transit growth: 1.64872 (ratio)
Expected half-transit growth: 1.64872 (ratio)
Simulated half-transit shift / L: 0.50000 (ratio)
First root real part: -2.08884 (dimensionless)
First root imaginary part: 7.46149 (dimensionless)
Second root real part: -2.66407 (dimensionless)
Second root imaginary part: 13.87906 (dimensionless)
Fixed-voltage rate*tau at one e-fold, formula: -1.0888
Fixed-voltage rate*tau at one e-fold, grid: -1.0898
Fixed-voltage threshold factor, formula: 2.0888
Fixed-voltage threshold factor, grid: 2.0898
Fixed-voltage threshold n0*L: 4.1557e+12 cm^-2
Fixed-voltage threshold n0*L: 4.1557e+16 m^-2
Fixed-voltage threshold doping: 4.1557e+16 cm^-3
Growth time at that doping: 2.3937 ps
Packet growth per transit there: 8.0756 (ratio)
Onset frequency: 237.51 GHz
OK
```
